**Midgap conductance decay of an oligosilane in the Sandorfy C model**

The program tests the law $G(N)\propto e^{-bN}$ with $b=2\ln|t/g|$, where $N$ is the number of silicons, $t$ the Si–Si bond coupling and $g$ the geminal coupling. It computes the transmission from the full Green function of the chain and asserts agreement with the closed midgap formula for $N=1$ to 30, for anchored and for direct contacts. For $|g/t|=0.75$ the output gives $b=0.5754$ per silicon and a conductance factor of 0.5625. With direct contacts the transmission first rises, peaks at $N=7$, and then falls, slowly at first. Its decay per silicon approaches the same constant only in longer chains: it is 0.42 at $N=10$ and reaches 0.575 near $N=20$. Further assertions cover the band gap, the decay away from midgap, the effect of a vicinal coupling and the thermal correction at 300 K. A vicinal coupling of ±0.4 eV moves $b$ to 0.289 (anti) or 1.101 (syn), against 0.5754 without it.

## Program and output

```python
"""Midgap conductance decay of an oligosilane in the Sandorfy C model.

Result under test: G(N) ~ exp(-b N), b = 2 ln|bond/geminal| per silicon.
N         number of silicon atoms
geminal   coupling of the two backbone hybrids on one silicon (eV)
bond      coupling of the two hybrids that form one Si-Si bond (eV)
vicinal   coupling of the outer hybrids across one Si-Si bond (eV)
gamma     wide-band lead broadening of each contacted hybrid (eV)
Energies are measured from the common hybrid energy (midgap).
Transmission is computed from the full Green function of the chain and
compared with closed formulas.
"""
import numpy as np
from scipy import constants as const

bond, geminal, gamma = -4.0, -3.0, 1.0
ratio = geminal / bond
decay = 2 * np.log(1 / ratio)
G0_nS = 2 * const.e**2 / const.h * 1e9


def hamiltonian(N, gem=geminal, vicinal=0.0, anchored=True):
    """Order: anchor, a1, b1, a2, b2, ..., aN, bN, anchor."""
    size = 2 * N + 2
    H = np.zeros((size, size))
    for i in range(size - 1):
        H[i, i + 1] = H[i + 1, i] = bond if i % 2 == 0 else gem
    for i in range(1, size - 4, 2):
        H[i, i + 3] = H[i + 3, i] = vicinal
    return H if anchored else H[1:-1, 1:-1]


def transmission(N, energy=0.0, **options):
    H = hamiltonian(N, **options)
    A = energy * np.eye(len(H)) - H.astype(complex)
    A[0, 0] += 0.5j * gamma
    A[-1, -1] += 0.5j * gamma
    source = np.zeros(len(H), complex)
    source[-1] = 1.0
    return gamma**2 * abs(np.linalg.solve(A, source)[0])**2


def local_decay(N, **options):
    return -np.log(transmission(N + 1, **options)
                   / transmission(N, **options))


def two_end_formula(x):
    return 4 * x**2 / (1 + x**2)**2


def ring_gap(vicinal=0.0, cells=40):
    """Gap from diagonalizing a closed ring of silicon atoms."""
    H = np.zeros((2 * cells, 2 * cells))
    for j in range(cells):
        a = 2 * j
        for b, value in ((a + 1, geminal),
                         ((a - 1) % (2 * cells), bond),
                         ((a + 3) % (2 * cells), vicinal)):
            H[a, b] += value
            H[b, a] += value
    levels = np.linalg.eigvalsh(H)
    return levels[cells] - levels[cells - 1]


# Band gap and corner element of the inverse Hamiltonian
gap = ring_gap()
assert abs(gap - 2 * (abs(bond) - abs(geminal))) < 1e-10
for N in (1, 2, 5, 12):
    corner = np.linalg.inv(hamiltonian(N))[0, -1]
    assert np.isclose(corner, (-geminal)**N / bond**(N + 1), rtol=1e-9)

# Midgap transmission for both kinds of contact
for N in range(1, 31):
    x = gamma / 2 * abs(geminal)**N / abs(bond)**(N + 1)
    assert np.isclose(transmission(N), two_end_formula(x), rtol=1e-7)
    y = gamma / 2 * abs(bond)**(N - 1) / abs(geminal)**N
    assert np.isclose(transmission(N, anchored=False),
                      two_end_formula(y), rtol=1e-7)

# Asymptotic decay, its independence of sign and of contact type
long_decay = local_decay(30)
direct_long = local_decay(40, anchored=False)
direct_short = local_decay(2, anchored=False)
assert abs(long_decay - decay) < 1e-6
assert abs(local_decay(30, gem=-geminal) - decay) < 1e-6
assert abs(direct_long - decay) < 1e-4
assert direct_short < 0
direct_T = [transmission(N, anchored=False) for N in range(1, 31)]
peak_N = 1 + int(np.argmax(direct_T))

# End states exist only when the weak coupling is outermost
lowest_direct = min(abs(np.linalg.eigvalsh(
    hamiltonian(20, anchored=False))))
lowest_anchored = min(abs(np.linalg.eigvalsh(hamiltonian(20))))
assert lowest_direct < 0.02 and lowest_anchored > gap / 2

# Fermi level away from midgap
offsets = (0.25, 0.5, 0.8)
offset_decay = []
for energy in offsets:
    cosh_kappa = ((bond**2 + geminal**2 - energy**2)
                  / (2 * abs(bond * geminal)))
    formula = 2 * np.arccosh(cosh_kappa)
    numeric = local_decay(60, energy=energy)
    assert abs(numeric - formula) < 1e-5
    assert numeric < decay
    offset_decay.append(numeric)

# Vicinal coupling: anti (positive) and syn (negative)
vicinal_size = 0.4
vicinal_decay = {}
for name, v in (("anti", vicinal_size), ("syn", -vicinal_size)):
    root = min(abs(np.roots([v, geminal, bond])))
    numeric = local_decay(25, vicinal=v)
    assert abs(numeric - 2 * np.log(root)) < 1e-4
    vicinal_decay[name] = numeric
assert vicinal_decay["anti"] < decay < vicinal_decay["syn"]
gap_anti = ring_gap(vicinal_size)
gap_syn = ring_gap(-vicinal_size)

# Thermal smearing of the Fermi edge
temperature = 300.0
kT = const.k * temperature / const.e
energies = np.linspace(-0.6, 0.6, 601)
weight = 1 / (4 * kT * np.cosh(energies / (2 * kT))**2)
step = energies[1] - energies[0]
assert abs(np.sum(weight) * step - 1) < 1e-6
thermal = [np.sum(weight * np.array(
    [transmission(N, energy=e) for e in energies])) * step
    for N in (10, 11)]
thermal_shift = np.log(thermal[0] / thermal[1]) - local_decay(10)
thermal_formula = -2 * np.pi**2 / 3 * kT**2 / (bond**2 - geminal**2)
assert abs(thermal_shift / thermal_formula - 1) < 0.2

# Conversion to length and comparison with vacuum tunnelling
bond_length, bond_angle = 0.235, 110.0
angle = np.radians(bond_angle)
zigzag = np.array([[0, 0],
                   [bond_length * np.sin(angle / 2),
                    bond_length * np.cos(angle / 2)],
                   [2 * bond_length * np.sin(angle / 2), 0]])
arm1, arm2 = zigzag[0] - zigzag[1], zigzag[2] - zigzag[1]
assert np.isclose(arm1 @ arm2 / bond_length**2, np.cos(angle))
rise = zigzag[1, 0]
decay_nm = decay / rise
barrier = 5.0
vacuum_nm = 2e-9 * np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar
assert vacuum_nm > decay_nm

rough_gap = 4.0
bond_needed = rough_gap / (2 * (1 - ratio))

print(f"bond coupling: {bond:.2f} eV")
print(f"geminal coupling: {geminal:.2f} eV")
print(f"lead broadening: {gamma:.2f} eV")
print(f"coupling ratio: {ratio:.2f}")
print(f"model gap: {gap:.3f} eV")
print(f"rough polysilane gap (input): {rough_gap:.1f} eV")
print(f"|bond coupling| needed for that gap: {bond_needed:.2f} eV")
print(f"decay constant, formula: {decay:.4f} per Si")
print(f"decay constant, Green function N=30: {long_decay:.4f} per Si")
print(f"conductance factor per added Si: {np.exp(-long_decay):.4f}")
print(f"conductance quantum: {G0_nS:.1f} nS")
for N in (4, 8, 12, 16):
    T = transmission(N)
    print(f"N={N}: transmission {T:.4e}, conductance {T*G0_nS:.4g} nS")
print(f"Si-Si length (rough input): {bond_length:.3f} nm")
print(f"Si-Si-Si angle (rough input): {bond_angle:.0f} deg")
print(f"rise per Si, all-anti chain: {rise:.4f} nm")
print(f"decay constant per length: {decay_nm:.3f} 1/nm")
print(f"direct contact, decay at N=2: {direct_short:.4f} per Si")
print(f"direct contact, N of largest transmission: {peak_N}")
print(f"direct contact, largest transmission: {max(direct_T):.4f}")
print(f"direct contact, decay at N=40: {direct_long:.4f} per Si")
print(f"lowest |level|, direct chain N=20: {lowest_direct:.5f} eV")
print(f"lowest |level|, anchored chain N=20: {lowest_anchored:.4f} eV")
for energy, value in zip(offsets, offset_decay):
    print(f"decay at {energy:.2f} eV from midgap: {value:.4f} per Si")
for r in (0.70, 0.80):
    value = local_decay(30, gem=r * bond)
    assert abs(value + 2 * np.log(r)) < 1e-5
    print(f"decay for coupling ratio {r:.2f}: {value:.4f} per Si")
print(f"vicinal coupling size: {vicinal_size:.2f} eV")
print(f"decay with anti vicinal term: {vicinal_decay['anti']:.4f} per Si")
print(f"decay with syn vicinal term: {vicinal_decay['syn']:.4f} per Si")
print(f"gap with anti vicinal term: {gap_anti:.3f} eV")
print(f"gap with syn vicinal term: {gap_syn:.3f} eV")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"thermal change of decay, N=10 to 11: {thermal_shift:.2e} per Si")
print(f"vacuum barrier (rough input): {barrier:.1f} eV")
print(f"vacuum tunnelling decay: {vacuum_nm:.2f} 1/nm")
print("all assertions hold")
```

Running it gives:

```
bond coupling: -4.00 eV
geminal coupling: -3.00 eV
lead broadening: 1.00 eV
coupling ratio: 0.75
model gap: 2.000 eV
rough polysilane gap (input): 4.0 eV
|bond coupling| needed for that gap: 8.00 eV
decay constant, formula: 0.5754 per Si
decay constant, Green function N=30: 0.5754 per Si
conductance factor per added Si: 0.5625
conductance quantum: 77480.9 nS
N=4: transmission 6.2375e-03, conductance 483.3 nS
N=8: transmission 6.2622e-04, conductance 48.52 nS
N=12: transmission 6.2710e-05, conductance 4.859 nS
N=16: transmission 6.2783e-06, conductance 0.4864 nS
Si-Si length (rough input): 0.235 nm
Si-Si-Si angle (rough input): 110 deg
rise per Si, all-anti chain: 0.1925 nm
decay constant per length: 2.989 1/nm
direct contact, decay at N=2: -0.5035 per Si
direct contact, N of largest transmission: 7
direct contact, largest transmission: 0.9957
direct contact, decay at N=40: 0.5754 per Si
lowest |level|, direct chain N=20: 0.00555 eV
lowest |level|, anchored chain N=20: 1.0919 eV
decay at 0.25 eV from midgap: 0.5572 per Si
decay at 0.50 eV from midgap: 0.4987 per Si
decay at 0.80 eV from midgap: 0.3460 per Si
decay for coupling ratio 0.70: 0.7133 per Si
decay for coupling ratio 0.80: 0.4463 per Si
vicinal coupling size: 0.40 eV
decay with anti vicinal term: 0.2888 per Si
decay with syn vicinal term: 1.1014 per Si
gap with anti vicinal term: 1.200 eV
gap with syn vicinal term: 2.800 eV
temperature: 300 K, kT: 0.02585 eV
thermal change of decay, N=10 to 11: -6.43e-04 per Si
vacuum barrier (rough input): 5.0 eV
vacuum tunnelling decay: 22.91 1/nm
all assertions hold
```
